# Four or six valence bands: split-off coupling in silicon and GaAs

Before computing a hole density, a subband or a transport coefficient, one must choose between the 4×4 Luttinger Hamiltonian and the 6×6 one that includes the split-off band. The choice depends on the hole energies and directions that contribute. For nondegenerate holes at 300 K, the four-band model misses more than half of silicon's six-band hole density at a fixed chemical potential, but about 14% in GaAs, with the model inputs adopted below. The spin-orbit splittings, $\Delta\approx44$ meV and 0.34 eV, explain most of this contrast. They do not by themselves give the energy at which a particular band fails: that also depends on direction and on the Luttinger parameters.

## What the four-band model leaves out

Consider a bulk, unstrained cubic crystal, described by the terms of order $k^2$. Silicon has inversion symmetry. GaAs does not, and its terms odd in $\mathbf k$ are left out of both models compared here. Hole energies $E$ are measured positive downward from the valence-band top. Let $q=\hbar^2k^2/2m_0$, an energy, and let $\mathbf n$ be the unit vector along $\mathbf k$. In the basis of three $p$ orbitals times spin, the six-band Hamiltonian is

$$H=q(\gamma_1+T)+\Delta P,$$

$$T_{ii}=\gamma_2(6n_i^2-2),\qquad T_{ij}=6\gamma_3n_in_j\ (i\ne j).$$

The matrix $T$ acts on the orbitals alone and is traceless, because $\sum_i n_i^2=1$. The operator $P=(1-\mathbf L\cdot\boldsymbol\sigma)/3$ projects on the split-off doublet. Indeed $\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34$ equals $1$ for $j=3/2$ and $-2$ for $j=1/2$, so $P$ is 0 or 1. Let $Q=1-P$ project on the $j=3/2$ quartet.

The four-band model keeps $QHQ$ and drops the coupling $qPTQ$. The size of this coupling follows from symmetry. Every power $T^m$ is even under time reversal, and so is its projection $PT^mP$. In a spin-½ doublet, a Hermitian operator with this property is a multiple of the unit matrix, because the Pauli matrices are odd. The trace fixes the multiple. The $\mathbf L\cdot\boldsymbol\sigma$ part of $P$ drops out because $\boldsymbol\sigma$ is traceless, leaving $\tfrac13\cdot2\,\mathrm{Tr}\,T^m$ to be shared between two states:

$$PT^mP=\tfrac13\,\mathrm{Tr}(T^m)\,P .$$

For $m=1$ this gives $PTP=0$, so the uncoupled split-off energy is $\Delta+\gamma_1q$. For $m=2$, inserting $P+Q=1$ between the two factors gives

$$PTQTP=PT^2P=\tfrac13\mathrm{Tr}(T^2)\,P .$$

The quartet energies follow from the same traces. The trace of $QTQ$ is zero and its eigenvalues come in Kramers pairs, so they are $\pm D$, each twice. The trace of $T^2$ over all six states is $2\,\mathrm{Tr}\,T^2$. The two coupling blocks each contribute $\tfrac23\mathrm{Tr}\,T^2$, which leaves $4D^2=\tfrac23\mathrm{Tr}\,T^2$.

Write $S=n_x^2n_y^2+n_y^2n_z^2+n_z^2n_x^2$, so that $\sum_i n_i^4=1-2S$. The diagonal elements contribute $\gamma_2^2(36\sum_i n_i^4-12)=\gamma_2^2(24-72S)$ to $\mathrm{Tr}\,T^2$, and the off-diagonal ones contribute $72\gamma_3^2S$. Therefore

$$D^2=\tfrac16\mathrm{Tr}\,T^2=4\gamma_2^2+12(\gamma_3^2-\gamma_2^2)S,$$

$$E_4=e\,q,\qquad e=\gamma_1\pm D .$$

The upper sign is the light hole (LH) and the lower sign the heavy hole (HH). Since $PTQTP=2D^2P$, each split-off state couples to the quartet with total strength $\sqrt2\,Dq$. The anisotropic term that separates HH from LH by $2Dq$ also mixes in the split-off band.

## Which hole takes the coupling

Let $w_L$ and $w_H=1-w_L$ be the LH and HH shares of the squared coupling $2D^2$. Weighting each share by its eigenvalue $\pm D$ gives

$$2D^3(w_L-w_H)\,P=PT(QTQ)TP=PT^3P .$$

The last equality holds because every extra term contains $PTP=0$. For a traceless 3×3 matrix, the Cayley–Hamilton theorem reads $T^3=\tfrac12\mathrm{Tr}(T^2)\,T+\det T$. Its trace is $\mathrm{Tr}\,T^3=3\det T$, so $PT^3P=\det T\,P$ and

$$w_L=\frac12\left(1+\frac{\det T}{2D^3}\right).$$

The parameters $\gamma_2$ and $\gamma_3$ are positive in both materials. Along [001], $T=\gamma_2\,\mathrm{diag}(-2,-2,4)$, so $D=2\gamma_2$ and $\det T=16\gamma_2^3=2D^3$. Along [111], the diagonal of $T$ vanishes and each off-diagonal element is $2\gamma_3$, so $D=2\gamma_3$ and $\det T=16\gamma_3^3=2D^3$. In both directions $w_L=1$: the light hole takes all the coupling and the heavy hole none.

Along [110] the heavy hole takes part. Its share is $1-0.696=0.304$ in silicon and $1-0.958=0.042$ in GaAs. A comparison restricted to [001] and [111] would miss this error.

## The energy of failure

Write the six-band energy as $E_6=q(\gamma_1+x)$ and let $d=\Delta/q$. Let an eigenvector have quartet part $\psi$ and split-off part $\phi$. Then

$$(x-QTQ)\psi=QT\phi,\qquad (x-d)\phi=PT\psi .$$

Solving the first equation for $\psi$ and inserting it in the second gives

$$x-d=2D^2\left(\frac{w_L}{x-D}+\frac{w_H}{x+D}\right)=\frac{2D^2x+\det T}{x^2-D^2}.$$

The last form uses $w_L+w_H=1$ and $2D^3(w_L-w_H)=\det T$.

Choose a tolerated error $\eta$, relative to the four-band energy, so that $E_6=(1-\eta)E_4$. Then $\gamma_1+x=(1-\eta)e$, or $x=\pm D-\eta e$. The secular equation now gives $d$ directly, and $q=\Delta/d$:

$$E_{\rm fail}=\frac{e\,\Delta}{d},\qquad d=x-\frac{2D^2x+\det T}{x^2-D^2}.$$

This is the four-band hole energy at which the error reaches $\eta$. At fixed direction, tolerance and Luttinger parameters, it is proportional to $\Delta$.

The failure point is unique. The ratio $E_6/q$ is an eigenvalue of $\gamma_1+T+dP$, and $P$ has no negative eigenvalue, so lowering $d$ cannot raise any ordered level. Since $d$ falls as $k$ grows, the error cannot shrink with $k$. For $d\to\infty$ the four-band result returns.

The left side minus the right side of the secular equation increases with $x$ and runs from $-\infty$ to $+\infty$ in each of the three intervals separated by the poles $\pm D$, so each interval holds one root (if a share vanishes, its root sits at the pole). The ordered roots therefore interlace with $\pm D$: the heavy hole has $x\le-D$ and the light hole $-D\le x\le D$. If the formula gives $d\le0$, or if the LH value of $x$ is not above $-D$, the requested error is not reached at any finite $k$.

For small $\eta$ and a nonzero share $w$, the term with the small denominator $x\mp D=-\eta e$ dominates. Then $d\approx2D^2w/(\eta e)$ and

$$E_{\rm fail}\approx\eta\,\Delta\,\frac{e^2}{2D^2w}.$$

This is a quick estimate. At $\eta=10\%$, with the inputs below, it is about 10% too high for the light hole. For the heavy hole it is close along [110], but in other directions it can be too low by a factor of about 3, or finite where the error is never reached, so the exact formula should be used there. A small $\Delta$, a large coupling or a heavy band (small $e$) brings the failure to lower energy.

For the light hole along [001] or [111], set $\gamma=\gamma_2$ or $\gamma_3$ respectively, and $r=\gamma/(\gamma_1+2\gamma)=\gamma/e$. With $D=2\gamma$ and $w_L=1$,

$$d=2\gamma-\eta e+\frac{8\gamma^2}{\eta e}=\frac e\eta\left(8r^2+2r\eta-\eta^2\right),$$

$$E_{\rm fail}=\frac{\eta\,\Delta}{(4r-\eta)(2r+\eta)} .$$

The failure energy diverges at $\eta=4r$, the largest error the light hole can approach. At large $k$, where $d\to0$, its curvature falls from $\gamma_1+2\gamma$ to the HH value $\gamma_1-2\gamma$.

## How large the effect is

The calculations adopt fixed model inputs representative of the two materials: $(\gamma_1,\gamma_2,\gamma_3)=(4.285,\,0.339,\,1.446)$ with $\Delta=44$ meV for silicon and $(6.98,\,2.06,\,2.93)$ with $\Delta=341$ meV for GaAs. The extra digits define the model and let the arithmetic be followed; all results below refer to these inputs. As statements about the real materials they are less precise than the inputs, because heavy-hole quantities rest on differences such as $e=\gamma_1-D$. For example, a change of 0.05 in silicon's $\gamma_3$ shifts the combination $\gamma_1+\gamma_2-3\gamma_3=0.286$, used below, by 0.15.

Take a light hole along [111] at $E_4=40$ meV, close to the mean thermal energy $3kT/2=38.8$ meV of a parabolic band at 300 K. In silicon $e=7.177$ and $D=2.892$, so $q$ and the coupling $c=\sqrt2\,Dq$ are

$$q=\frac{40}{7.177}=5.573\ \text{meV},\qquad c=\sqrt2\times2.892\times5.573=22.8\ \text{meV}.$$

The uncoupled split-off level lies $s=44+4.285\times5.573-40=27.9$ meV further down. The lower root of the resulting 2×2 problem is

$$E_6=40+\frac s2-\sqrt{\frac{s^2}{4}+c^2}=27.2\ \text{meV},$$

which is 32% below the four-band value.

In GaAs, $q=40/12.840=3.115$ meV and $c=\sqrt2\times5.860\times3.115=25.8$ meV. This coupling is slightly larger than in silicon. The separation, however, is $s=341+6.98\times3.115-40=322.7$ meV, and the same formula gives $E_6=37.95$ meV, an error of 5.1%.

The wavefunctions differ as well. The quartet equation gives the amplitude ratio $|\phi|/|\psi|=(E_4-E_6)/c$, so the split-off admixture is 24% in silicon and 0.6% in GaAs. At this energy and direction, the contrast comes from the separation and not from a stronger coupling in silicon.

The four-band energies at which the error reaches 10% are, in meV:

| Direction | Si LH | Si HH | GaAs LH | GaAs HH |
|---|---:|---:|---:|---:|
| [001] | 107 | never | 113 | never |
| [110] | 21 | 3.7 | 85 | 31 |
| [111] | 12 | never | 75 | never |

Along [001] the two materials are nearly equal, although their $\Delta$ values differ by a factor 7.75. The small-error formula for the light hole scales as $\Delta/r^2$. Here $r=0.339/4.963=0.068$ in silicon and $2.06/11.10=0.186$ in GaAs, so $r^2$ is about 7.4 times larger in GaAs and offsets its larger $\Delta$. How close the two values come depends on silicon's small $\gamma_2$: with $\gamma_2=0.39$ the closed formula gives 83 meV instead of 107 meV. Along [111] the values are 0.201 and 0.228, and most of the $\Delta$ ratio survives: the failure energies differ by a factor 6.1.

The most restrictive entry for each material is the heavy hole along [110]. In silicon it fails at 3.7 meV, far below $kT=25.9$ meV. In GaAs it fails at 31 meV with these inputs, comparable to the mean thermal energy, so four bands are an approximation with a visible error there too. With a 5% tolerance the two values drop to 1.8 and 15 meV.

## What this does to a hole density

For nondegenerate holes at a fixed chemical potential, the density is proportional to $\int d^3k\sum_b e^{-E_b/kT}$, where $b$ runs over the bands. The six-band density divided by the four-band one at 300 K is 2.42 for silicon and 1.16 for GaAs. Relative to the six-band result, the four-band density is thus too low by $1-1/2.42=59\%$ and $1-1/1.16=14\%$. These values are sensitive to the inputs: changing $\gamma_3$ by $\mp0.05$ moves the silicon ratio between 2.0 and 3.4 (50% to 71% missed) and the GaAs ratio between 1.11 and 1.25 (10% to 20% missed).

Thermal occupation of the split-off band explains little of this. Without that band the silicon ratio is still 2.39. The main cause is the lowering of the HH and LH energies at given $k$, which raises their Boltzmann factors. Along [110], for example, the lowest eigenvalue of $T$ is $\gamma_2-3\gamma_3$. The HH curvature in silicon therefore falls from 1.758 at small $k$ towards $4.285+0.339-3\times1.446=0.286$ at large $k$.

Exchanging the splittings separates the role of $\Delta$ from that of the Luttinger parameters. Silicon's Luttinger parameters with $\Delta=341$ meV give a ratio of 1.17. Those of GaAs with $\Delta=44$ meV give 2.45. For this average over directions and these inputs, $\Delta$ accounts for nearly all of the difference between the materials, even though it does not do so for the light hole along [001].

## What to do

For silicon at room temperature, use six bands whenever holes from all directions contribute. Agreement along [001] is not a sufficient check. Four bands remain adequate close to the band top, with the HH failure energy along [110] as a guide to how close. That energy bounds the error in the band energy only. For $E=ak^2-bk^4$ an energy error $\eta$ goes with errors of $2\eta$ in the radial velocity and $6\eta$ in the radial curvature. At the 10% failure energy these errors are about 19% and 55%, so velocities and masses need a lower limit.

For GaAs, four bands suit low hole energies, or the nondegenerate density at 300 K if an error of the size found here (14% with the adopted inputs) is acceptable; other quantities need their own estimate. Use six bands for hotter or more energetic holes, for tighter tolerances, and whenever the split-off states themselves matter, since the four-band model does not contain them.

These failure energies measure one omission, with the six-band model as the reference. That model represents the conduction band through constant Luttinger parameters, an approximation with its own error at finite energy that is not estimated here. Strain and confinement add further terms to the Hamiltonian, so the bulk values above should not be used as guarantees in those cases. The coupling formulas and failure energies are checked against direct diagonalization in the numerical check. The density ratios are computed there by numerical integration, with tests of the uncoupled limit and of angular convergence.

## Calculated quantities

```
kT at 300 K: 25.85 meV; mean energy 3kT/2: 38.8 meV
Si inputs: gamma1,2,3 = 4.285, 0.339, 1.446; Delta = 44 meV
GaAs inputs: gamma1,2,3 = 6.98, 2.06, 2.93; Delta = 341 meV
Light hole along [111] at four-band energy 40 meV:
 Si: q = 5.573 meV, k = 0.382 1/nm
 Si: coupling = 22.79 meV, SO-LH separation = 27.9 meV
 Si: six-band LH energy = 27.22 meV, error = 31.9 %
 Si: split-off admixture = 23.91 %
 GaAs: q = 3.115 meV, k = 0.286 1/nm
 GaAs: coupling = 25.82 meV, SO-LH separation = 322.7 meV
 GaAs: six-band LH energy = 37.95 meV, error = 5.1 %
 GaAs: split-off admixture = 0.63 %
D, LH share of coupling, four-band e_LH and e_HH (dimensionless):
 Si [001]: 0.678, 1.000, 4.963, 3.607
 Si [110]: 2.527, 0.696, 6.812, 1.758
 Si [111]: 2.892, 1.000, 7.177, 1.393
 GaAs [001]: 4.120, 1.000, 11.100, 2.860
 GaAs [110]: 5.477, 0.958, 12.457, 1.503
 GaAs [111]: 5.860, 1.000, 12.840, 1.120
Failure energy E4 at 5 % and 10 % error (inf = never):
 Si [001]: LH 52.8, 107.4 meV; HH inf, inf meV
 Si [110]: LH 10.9, 21.4 meV; HH 1.8, 3.7 meV
 Si [111]: LH 6.4, 12.4 meV; HH inf, inf meV
 GaAs [001]: LH 58.5, 112.7 meV; HH inf, inf meV
 GaAs [110]: LH 43.9, 84.8 meV; HH 15.4, 31.2 meV
 GaAs [111]: LH 39.0, 75.4 meV; HH inf, inf meV
Delta ratio GaAs/Si: 7.75
 LH 10 % failure-energy ratio GaAs/Si [001]: 1.05
 LH 10 % failure-energy ratio GaAs/Si [110]: 3.97
 LH 10 % failure-energy ratio GaAs/Si [111]: 6.08
 HH 10 % failure-energy ratio GaAs/Si [110]: 8.51
Si largest LH error: [001] 27.3 %, [111] 80.6 %
GaAs largest LH error: [001] 74.2 %, [111] 91.3 %
Hole density at 300 K, six-band/four-band (all bands; without SO band):
 Si gammas, Delta = 44 meV: 2.423; 2.395
 Si gammas, Delta = 341 meV: 1.173; 1.173
 GaAs gammas, Delta = 44 meV: 2.447; 2.438
 GaAs gammas, Delta = 341 meV: 1.158; 1.158
```
